# Reversible adsorption voltammogram of Cu on Au(111) from the Frumkin isotherm

## Question

Copper ions adsorb on a Au(111) electrode as discharged adatoms that attract one another. The potential is swept linearly at the rate $v$, slowly enough that the coverage stays at equilibrium.

(a) Derive the relation between coverage $\theta$ and potential $U$.
(b) Derive the current density of the sweep.
(c) Find the position and height of the peak.
(d) Find its full width at half maximum.
(e) Show when the mean-field layer has a first-order phase transition, and what then becomes of the peak.
(f) Evaluate the results for a model of Cu on Au(111).

## Premises and conventions

1. The surface offers $M$ equivalent sites, each empty or holding one adatom. With $N$ adatoms the coverage is $\theta=N/M$. Each site has $c$ nearest neighbours, and two adatoms on neighbouring sites contribute the energy $w$. Attraction means $w<0$.
2. The adatoms are distributed at random over the sites (mean-field approximation), and $M$ is large.
3. The adsorption reaction on a free site $*$ is
$$\mathrm{Cu}^{z+}+z\,e^-+*\;\rightleftharpoons\;\mathrm{Cu}^*,\qquad z=2 .$$
The adatom is fully discharged. Its free energy $\varepsilon$ at vanishing coverage, and the energy $w$, do not depend on $U$.
4. The solution is uniform in composition and electric potential, and the adlayer is in equilibrium with it at every instant.
5. $U$ is measured against a bulk Cu electrode in equilibrium with the same solution at the same temperature $T$. The sweep stays at $U>0$.
6. The current density $j$ comprises the charge of the adsorption reaction alone; double-layer charging has been subtracted. Oxidation (desorption) current counts as positive. The elementary charge $e$ is positive, and $v>0$ is the magnitude of $dU/dt$.

The symbol $z$ is kept in the algebra, so that the one-electron case can be read off by setting $z=1$. Two abbreviations are used throughout:
$$b=\frac{ze}{k_BT},\qquad g=\frac{cw}{k_BT}.$$

## Solution (a): the isotherm

**Free energy of the adlayer.** There are $cM/2$ pairs of neighbouring sites. In a random distribution both sites of a pair are occupied with probability $\theta^2$ for large $M$, so the interaction energy is $cwM\theta^2/2$. The number of arrangements is $\binom{M}{N}$, and Stirling's formula gives, to leading order in $M$,
$$\ln\binom{M}{N}=-M\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right].$$
The free energy per site is therefore
$$\frac{F}{M}=\varepsilon\theta+\frac{cw}{2}\theta^2+k_BT\left[\theta\ln\theta+(1-\theta)\ln(1-\theta)\right].$$

**Chemical potential of an adatom.** Since $N=M\theta$ at fixed $M$, the derivative $\partial F/\partial N$ equals $d(F/M)/d\theta$:
$$\mu_{\rm ads}=\varepsilon+cw\,\theta+k_BT\ln\frac{\theta}{1-\theta}.$$

**Electrochemical equilibrium.** Let $\tilde\mu$ denote electrochemical potentials. At the Cu reference electrode and at the Au electrode, respectively,
$$\tilde\mu_{\rm ion}+z\tilde\mu_e^{\rm ref}=\mu_{\rm Cu},\qquad \tilde\mu_{\rm ion}+z\tilde\mu_e=\mu_{\rm ads}.$$
The ion term is the same in both equations because the solution is uniform. The electrode potential is the difference of the electron terms, $\tilde\mu_e-\tilde\mu_e^{\rm ref}=-eU$. Subtraction gives
$$\mu_{\rm ads}=\mu_{\rm Cu}-zeU .$$
For $U>0$ the right-hand side lies below $\mu_{\rm Cu}$, so bulk copper is unstable against dissolution over the whole sweep.

**Result.** Define
$$U_0=\frac{\mu_{\rm Cu}-\varepsilon}{ze}.$$
This connects the voltammogram to a first-principles calculation: $U_0$ is positive when an isolated adatom on gold has a lower free energy than an atom of bulk copper. Inserting $\mu_{\rm ads}$ and dividing by $k_BT$ yields
$$\ln\frac{\theta}{1-\theta}+g\theta=-b(U-U_0),$$
or, after exponentiation, the Frumkin isotherm
$$\boxed{\frac{\theta}{1-\theta}\,e^{g\theta}=\exp\left[-\frac{ze(U-U_0)}{k_BT}\right]}$$
In this sign convention negative $g$ describes attraction.

**Uniqueness.** The left-hand side of the logarithmic form has the derivative
$$\frac{1}{\theta(1-\theta)}+g .$$
Because $\theta(1-\theta)\le 1/4$, the first term is at least 4. For $g>-4$ the derivative is positive everywhere. The left-hand side then rises steadily from $-\infty$ to $+\infty$, and each potential has one coverage. Parts (b) to (d) take $g>-4$.

## Solution (b): the current density

Let $N_s$ be the number of sites per area. A full monolayer takes up the charge density
$$q_{\rm ML}=zeN_s .$$
An increase of $\theta$ consumes electrons and is a reduction, so with the stated sign convention
$$j=-q_{\rm ML}\frac{d\theta}{dt}=-q_{\rm ML}\frac{d\theta}{dU}\frac{dU}{dt}.$$
The second form holds because $\theta$ depends on time through $U$ alone, by premise 4.

Differentiate the logarithmic isotherm with respect to $U$:
$$\left[\frac{1}{\theta(1-\theta)}+g\right]\frac{d\theta}{dU}=-b .$$
Multiplying by $\theta(1-\theta)$ and solving for the slope gives
$$\frac{d\theta}{dU}=-b\,\frac{\theta(1-\theta)}{1+g\theta(1-\theta)} .$$
The slope is negative for $g>-4$: the layer desorbs as $U$ rises. Hence $j>0$ in the positive-going sweep and $j<0$ in the negative-going one, with the same magnitude at the same potential:
$$\boxed{|j|=q_{\rm ML}\,v\,\frac{ze}{k_BT}\,\frac{\theta(1-\theta)}{1+g\theta(1-\theta)}}$$
Together with the isotherm this is the voltammogram in parametric form. One chooses $\theta$, obtains $U$ from the isotherm and $|j|$ from the boxed formula.

**Check by charge.** Between potentials $U_1<U_2$ with coverages $\theta_1>\theta_2$,
$$\int_{U_1}^{U_2}\frac{|j|}{v}\,dU=-q_{\rm ML}\int_{U_1}^{U_2}\frac{d\theta}{dU}\,dU=q_{\rm ML}(\theta_1-\theta_2).$$
If the coverage runs through its whole range, the area is $q_{\rm ML}$, whatever the value of $g$. Interaction redistributes the charge over potential and leaves its total unchanged.

**Case without interaction.** For $g=0$ the isotherm gives $\theta=1/[1+e^{b(U-U_0)}]$, and so
$$|j|=\frac{q_{\rm ML}vb}{4}\,\frac{1}{\cosh^2[b(U-U_0)/2]} .$$

## Solution (c): position and height of the peak

Write $y=\theta(1-\theta)$. The current is proportional to $y/(1+gy)$, and
$$\frac{d}{dy}\,\frac{y}{1+gy}=\frac{1}{(1+gy)^2}>0 .$$
The current is therefore largest where $y$ is largest. That is at $\theta=1/2$, where $y=1/4$ and
$$\frac{y}{1+gy}=\frac{1/4}{1+g/4}=\frac{1}{4+g}.$$
The peak height is
$$\boxed{|j|_{\rm peak}=\frac{q_{\rm ML}\,v\,ze}{(4+g)\,k_BT}}$$
It is proportional to the sweep rate. Relative to $g=0$ it is multiplied by $4/(4+g)$, which exceeds 1 for attraction.

Setting $\theta=1/2$ in the logarithmic isotherm gives $g/2=-b(U_p-U_0)$, hence
$$U_p=U_0-\frac{g}{2b}=U_0-\frac{cw}{2ze}.$$
Attraction moves the peak to more positive potential, because neighbours stabilise the adatoms against desorption.

With $U_p$ as origin the isotherm reads
$$h(\theta)\equiv\ln\frac{\theta}{1-\theta}+g\left(\theta-\tfrac12\right)=-b(U-U_p).$$
Since $h(1-\theta)=-h(\theta)$, while $\theta(1-\theta)$ is unchanged by $\theta\to1-\theta$, the peak is symmetric about $U_p$.

## Solution (d): the width

At half the maximum current,
$$\frac{y}{1+gy}=\frac{1}{2(4+g)} .$$
Cross-multiplication gives $2(4+g)y=1+gy$, and therefore
$$y=\frac{1}{8+g}.$$
The equation $\theta(1-\theta)=1/(8+g)$ has the two roots
$$\theta_\pm=\frac{1\pm s}{2},\qquad s=\sqrt{1-\frac{4}{8+g}}=\sqrt{\frac{4+g}{8+g}} .$$
By the symmetry of $h$, the two potentials are separated by $\Delta U=[h(\theta_+)-h(\theta_-)]/b=2h(\theta_+)/b$. Now
$$h(\theta_+)=\ln\frac{1+s}{1-s}+\frac{gs}{2}=2\,\mathrm{artanh}\,s+\frac{gs}{2},$$
so that
$$\boxed{\Delta U=\frac{k_BT}{ze}\left(4\,\mathrm{artanh}\,s+gs\right),\qquad s=\sqrt{\frac{4+g}{8+g}}}$$

**Value for $g=0$.** Here $s=1/\sqrt2$ and $\Delta U=4\,\mathrm{artanh}(1/\sqrt2)\,k_BT/(ze)$, which is 3.53 $k_BT/(ze)$. At 298.15 K this amounts to 90.6 mV for $z=1$ and to 45.3 mV for $z=2$.

**Attraction narrows the peak.** Differentiate the width with respect to $g$, using $1-s^2=4/(8+g)$:
$$b\,\frac{d\Delta U}{dg}=\left(\frac{4}{1-s^2}+g\right)\frac{ds}{dg}+s=(8+2g)\frac{ds}{dg}+s .$$
From $s^2=1-4/(8+g)$ it follows that $ds/dg=2/[s(8+g)^2]>0$. Both terms are positive for $g>-4$, so the width falls as $g$ becomes more negative.

**Approach to $g=-4$.** Put $u=4+g$. Then $s^2=u/(4+u)$, or $u=4s^2/(1-s^2)=4s^2+O(s^4)$. With $\mathrm{artanh}\,s=s+s^3/3+O(s^5)$,
$$b\,\Delta U=4s+\tfrac43s^3+(u-4)s+O(s^5)=\tfrac{16}{3}s^3+O(s^5).$$
Since $s\to\sqrt u/2$, this becomes
$$\Delta U\to\frac{2}{3}\,\frac{k_BT}{ze}\,(4+g)^{3/2}.$$
The width vanishes while the height diverges as $1/(4+g)$.

**Charge inside the half-maximum window.** The coverage changes by $\theta_+-\theta_-=s$ between the two half-maximum potentials, so this window contains the charge $s\,q_{\rm ML}$. As $s$ decreases towards $g=-4$, a growing share of the charge lies in the wings.

## Solution (e): the mean-field phase transition

For $g<-4$ the slope $h'(\theta)=1/[\theta(1-\theta)]+g$ is negative around $\theta=1/2$. The isotherm then has three solutions in a range of potentials around $U_p$, and the equilibrium state must be selected by the grand potential.

**Grand potential.** At fixed $U$ the adlayer minimises $\omega=F/M-\theta(\mu_{\rm Cu}-zeU)$ per site. With the definitions of $U_0$ and $U_p$,
$$\frac{\omega}{k_BT}=\theta\ln\theta+(1-\theta)\ln(1-\theta)-\frac g2\theta(1-\theta)+b\theta(U-U_p).$$
To verify the last two terms, note that the interaction and potential terms are $g\theta^2/2+b\theta(U-U_0)$, and that $b(U-U_0)=b(U-U_p)-g/2$. The derivative of $\omega/k_BT$ is $h(\theta)+b(U-U_p)$, so its zeros are the solutions of the isotherm. The derivative tends to $-\infty$ at $\theta\to0$ and to $+\infty$ at $\theta\to1$, so the minimum lies in the interior.

**Coexistence at $U=U_p$.** The grand potential is now symmetric under $\theta\to1-\theta$. Put $m=2\theta-1$. The condition $h=0$ becomes $2\,\mathrm{artanh}\,m+gm/2=0$, or
$$m=\tanh\left(-\frac{g\,m}{4}\right).$$
For $g<0$ the function $\tanh(-gm/4)-m$ is zero at $m=0$, starts with slope $-g/4-1$, is strictly concave for $m>0$, and is negative at $m=1$. It has one positive zero $m^*$ if $-g/4>1$ and none otherwise. For $g<-4$ the second derivative of $\omega/k_BT$ at $\theta=1/2$ is $4+g<0$, so $\theta=1/2$ is a maximum. The minima are the two equally deep states
$$\theta_{\rm dilute}=\frac{1-m^*}{2},\qquad\theta_{\rm dense}=\frac{1+m^*}{2}.$$

**Selection at $U\ne U_p$.** For any $\theta<1/2$,
$$\frac{\omega(1-\theta)-\omega(\theta)}{k_BT}=b(1-2\theta)(U-U_p).$$
If $U>U_p$ this is positive, so each state above half coverage has a mirror state of lower $\omega$. The state $\theta=1/2$ is excluded too, because the slope of $\omega/k_BT$ there is $b(U-U_p)\neq0$. The minimum thus lies at $\theta<1/2$ and obeys $h(\theta)=-b(U-U_p)<0$.

On $0<\theta<1/2$ the slope $h'$ changes sign once, from positive to negative. Hence $h$ rises from $-\infty$ through zero at $\theta_{\rm dilute}$, passes a maximum, and falls to zero at $\theta=1/2$. Negative $h$ therefore requires $\theta<\theta_{\rm dilute}$, where $h$ is increasing and the solution is unique. As $U\to U_p$ from above, $\theta\to\theta_{\rm dilute}$. By symmetry, $\theta\to\theta_{\rm dense}$ from below.

**Consequence for the voltammogram.** For
$$\boxed{g<-4}$$
the equilibrium coverage jumps by $m^*$ at $U_p$. The jump carries the charge density $m^*q_{\rm ML}$ at a single potential, which is a delta function in the reversible current. On either side of $U_p$ the current formula of part (b) still holds on the selected branch. The finite peak height of part (c) does not apply, since the state $\theta=1/2$ is no longer a uniform equilibrium state.

For fixed attractive $w$ the condition $cw/(k_BT)<-4$ is the same as $T<T_c$, with
$$T_c=\frac{c|w|}{4k_B}.$$

## Solution (f): a model of Cu on Au(111)

**Data.** The temperature is 298.15 K and the sweep rate 10 mV/s. The adatoms occupy one kind of threefold hollow site, with one such site per surface gold atom. These sites form a triangular lattice, so $c=6$. The following parameters of the model are assumed: a site spacing $d$ of 0.29 nm, an attraction $|w|$ of 12 meV per neighbouring pair, and a free-energy difference $\mu_{\rm Cu}-\varepsilon$ of 0.40 eV. The results below are those of the model.

**Monolayer charge.** The unit cell of the triangular lattice has the area $\sqrt3d^2/2$, hence
$$N_s=\frac{2}{\sqrt3\,d^2},\qquad q_{\rm ML}=2eN_s .$$
This gives $N_s$ = 1.37 × 10¹⁵ cm⁻² and $q_{\rm ML}$ = 0.440 mC/cm².

**Interaction parameter.** From $g=-6|w|/(k_BT)$ one finds $g$ = −2.80. This lies above $-4$, so the isotherm is single-valued and parts (b) to (d) apply. At this temperature the transition would require $|w|$ above $2k_BT/3$, which is 17.1 meV. With the assumed $|w|$ held fixed, the model has $T_c$ = 209 K.

**Peak position.** $U_0=(\mu_{\rm Cu}-\varepsilon)/(2e)$ is 0.200 V, and $U_p=U_0+6|w|/(4e)$ is 0.218 V against the Cu electrode. The peak lies at positive $U$, that is, at underpotential.

**Peak height.** With $z=2$,
$$|j|_{\rm peak}=\frac{2e\,q_{\rm ML}v}{(4+g)k_BT},$$
which is 0.286 mA/cm². This is 3.34 times the height for $g=0$.

**Peak width.** Here $s$ = 0.480, and the width formula gives $\Delta U$ = 9.59 mV, compared with 45.3 mV for $g=0$. The half-maximum window contains 48.0 percent of the monolayer charge.

**Points on the curve.** The parametric form gives:

| $\theta$ | $U-U_p$ (mV) | $\lvert j\rvert$ (mA/cm²) |
|---|---|---|
| 9/10 | −13.8 | 0.0412 |
| 3/4 | −5.11 | 0.135 |
| 1/2 | 0 | 0.286 |
| 1/4 | 5.11 | 0.135 |
| 1/10 | 13.8 | 0.0412 |

**Answer.** The model voltammogram has a symmetric peak of 0.286 mA/cm² at 0.218 V, with a full width at half maximum of 9.59 mV.